# Why perfect pairing drives benzene and allyl toward alternating bonds: a numerical check

```python
"""Perfect pairing (PP) on Hubbard models of benzene (6-site ring) and allyl (3 sites).

Result under test: PP correlates one Kekule structure only. On the ring its energy is
  E = 3U/2 - 3 sqrt(4 tau^2 + (U L/2)^2),  L = (19 + 8 cos(3 phi/2))/27,
  tau = (t + alpha u) r(phi) + (t - alpha u) r(phi - 2 pi/3),  r(x) = (1 + 2 cos x)/3,
minimized over phi. It has a cusp at u = 0 for U > 0, while the exact energy is smooth.
In the 3-site chain held at equal bond lengths, PP breaks the symmetry only for
U > t sqrt(32/7); when the lengths can relax, it can distort the chain at smaller U.
Symbols: t hopping, U on-site repulsion, u bond alternation (lengths R0 -+ u),
alpha change of hopping per length, k sigma stiffness per bond, phi orbital angle.
Energies in eV, lengths in angstrom.
"""
from itertools import combinations, product
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar

T0, U0, ALPHA, K_SIGMA = 2.5, 10.0, 4.0, 40.0
rng = np.random.default_rng(7)


def hopping(n, u):
    """One-electron matrix; n = 6 is a ring, n = 3 an open chain."""
    h = np.zeros((n, n))
    for i in range(n if n == 6 else n - 1):
        j = (i + 1) % n
        h[i, j] = h[j, i] = -(T0 + (ALPHA * u if i % 2 == 0 else -ALPHA * u))
    return h


# ---------- full determinant space ----------
def strings(n, electrons):
    return list(combinations(range(n), electrons))


def string_kinetic(h, basis):
    index = {s: q for q, s in enumerate(basis)}
    mat = np.zeros((len(basis), len(basis)))
    for col, s in enumerate(basis):
        for pos, j in enumerate(s):
            for i in range(len(h)):
                if i in s or h[i, j] == 0.0:
                    continue
                new = tuple(sorted([x for x in s if x != j] + [i]))
                mat[index[new], col] += (-1) ** (pos + new.index(i)) * h[i, j]
    return mat


def occupations(n, basis):
    return np.array([[float(i in s) for i in range(n)] for s in basis])


def hamiltonian(n, U, u):
    up, dn = strings(n, (n + 1) // 2), strings(n, n // 2)
    h = hopping(n, u)
    doubles = occupations(n, up) @ occupations(n, dn).T
    return (np.kron(string_kinetic(h, up), np.eye(len(dn)))
            + np.kron(np.eye(len(up)), string_kinetic(h, dn))
            + U * np.diag(doubles.ravel()))


def exact_energy(n, U, u):
    return np.linalg.eigvalsh(hamiltonian(n, U, u))[0]


def determinant(C, up_orbitals, dn_orbitals):
    n = len(C)
    up = [np.linalg.det(C[np.ix_(s, up_orbitals)]) for s in strings(n, len(up_orbitals))]
    dn = [np.linalg.det(C[np.ix_(s, dn_orbitals)]) for s in strings(n, len(dn_orbitals))]
    return np.outer(up, dn).ravel()


def pp_vector(C, c):
    """PP state; orbitals (0,1), (2,3).. form pairs, an odd last one is singly occupied."""
    n = len(C)
    vec = 0.0
    for choice in product((0, 1), repeat=n // 2):
        orbs = [2 * m + b for m, b in enumerate(choice)]
        vec = vec + np.prod(c[orbs]) * determinant(C, orbs + [n - 1] * (n % 2), orbs)
    return vec


def spin_correlation(vec, i, j):
    occ = occupations(6, strings(6, 3))
    sz = 0.5 * (occ[:, None, :] - occ[None, :, :]).reshape(-1, 6)
    return float(np.sum(vec**2 * sz[:, i] * sz[:, j]))


# ---------- unrestricted PP optimization ----------
def pp_energy(C, c, h, U):
    n = len(h)
    occ = np.full(n, 0.5)
    occ[:len(c)] = c**2
    weight = np.outer(occ, occ)
    for m in range(0, len(c), 2):
        weight[m:m + 2, m:m + 2] = np.outer(c[m:m + 2], c[m:m + 2])
    if n % 2:
        weight[-1, -1] = 0.0
    density = C**2
    return 2 * occ @ np.sum(C * (h @ C), axis=0) + U * np.sum(weight * (density.T @ density))


def unpack(x, start):
    n = len(start)
    iu = np.triu_indices(n, 1)
    X = np.zeros((n, n))
    X[iu] = x[:len(iu[0])]
    X = X - X.T
    C = start @ np.linalg.solve(np.eye(n) + X, np.eye(n) - X)
    theta = x[len(iu[0]):]
    return C, np.column_stack([np.cos(theta), -np.sin(theta)]).ravel()


def optimize_pp(n, U, u, starts):
    h = hopping(n, u)
    best = None
    for start in starts:
        x0 = 0.05 * rng.normal(size=n * (n - 1) // 2 + n // 2)
        x0[n * (n - 1) // 2:] += 0.3
        res = minimize(lambda x: pp_energy(*unpack(x, start), h, U), x0, method="BFGS",
                       options={"maxiter": 400})
        if best is None or res.fun < best[0]:
            best = (res.fun, *unpack(res.x, start))
    energy, C, c = best
    occ = np.full(n, 0.5)
    occ[:len(c)] = c**2
    P = (C * (2 * occ)) @ C.T
    return energy, P[0, 1], P[1, 2]


def random_orthogonal(n):
    return np.linalg.qr(rng.normal(size=(n, n)))[0]


# ---------- closed forms ----------
def r(x):
    return (1 + 2 * np.cos(x)) / 3


def ring_parts(phi, U, u):
    tau = (T0 + ALPHA * u) * r(phi) + (T0 - ALPHA * u) * r(phi - 2 * np.pi / 3)
    L = (19 + 8 * np.cos(1.5 * phi)) / 27
    return tau, L, np.sqrt(4 * tau**2 + (U * L / 2)**2)


def ring_energy(phi, U, u):
    return 1.5 * U - 3 * ring_parts(phi, U, u)[2]


def bounded_min(f, low, high, tol=1e-10):
    res = minimize_scalar(f, bounds=(low, high), method="bounded", options={"xatol": tol})
    return res.x, res.fun


def ring_branch(U, u):
    return bounded_min(lambda phi: ring_energy(phi, U, u), 0.0, np.pi / 3)


def ring_orders(phi, U, u):
    tau, _, root = ring_parts(phi, U, u)
    p = 2 * tau / root
    return p * r(phi), p * r(phi - 2 * np.pi / 3)


def ring_state(phi, U, u):
    """Orbitals and pair coefficients of the Kekule structure on bonds 01, 23, 45."""
    C = np.zeros((6, 6))
    for m in range(3):
        a, b = np.zeros(6), np.zeros(6)
        for j in range(3):
            a[2 * j] = r(phi / 2 - 2 * np.pi * (j - m) / 3)
            b[2 * j + 1] = r(-phi / 2 - 2 * np.pi * (j - m) / 3)
        C[:, 2 * m], C[:, 2 * m + 1] = (a + b) / np.sqrt(2), (a - b) / np.sqrt(2)
    tau, _, root = ring_parts(phi, U, u)
    theta = 0.5 * np.arccos(2 * tau / root)
    return C, np.tile([np.cos(theta), -np.sin(theta)], 3)


def ring_equilibrium(U, k, high=0.3):
    return bounded_min(lambda u: ring_branch(U, u)[1] + 3 * k * u**2, 0.0, high, 1e-8)


def allyl_parts(chi, U, u):
    tau = (T0 + ALPHA * u) * np.cos(chi) + (T0 - ALPHA * u) * np.sin(chi)
    L = np.cos(chi)**4 + np.sin(chi)**4
    return tau, L, np.sqrt(4 * tau**2 + (U * (1 + L) / 4)**2)


def allyl_branch(U, u):
    def energy(chi):
        _, L, root = allyl_parts(chi, U, u)
        return U * (3 - L) / 4 - root
    return bounded_min(energy, 0.0, np.pi / 4)


def curvature(f, step=0.01):
    return (f(step) - 2 * f(0.0) + f(-step)) / step**2


# ---------- tests of the determinant space and of the PP energy expression ----------
assert abs(exact_energy(6, 0.0, 0.0) + 8 * T0) < 1e-9
for n in (3, 6):
    C = random_orthogonal(n)
    angles = rng.uniform(0.1, 0.7, n // 2)
    c = np.column_stack([np.cos(angles), -np.sin(angles)]).ravel()
    vec = pp_vector(C, c)
    assert abs(vec @ vec - 1) < 1e-10
    assert abs(vec @ hamiltonian(n, U0, 0.03) @ vec - pp_energy(C, c, hopping(n, 0.03), U0)) < 1e-9

# ---------- ring: closed form against unrestricted optimization ----------
max_deviation = 0.0
for ratio, u in ((1.0, 0.0), (2.0, 0.0), (4.0, 0.0), (4.0, 0.05)):
    U = ratio * T0
    starts = [ring_state(0.2, U, u)[0]] + [random_orthogonal(6) for _ in range(4)]
    numeric, p01, p12 = optimize_pp(6, U, u, starts)
    phi, closed = ring_branch(U, u)
    short, long_ = ring_orders(phi, U, u)
    max_deviation = max(max_deviation, abs(numeric - closed))
    assert abs(numeric - closed) < 1e-5, (ratio, u, numeric, closed)
    assert abs(abs(p01 - p12) - (short - long_)) < 5e-3, (ratio, u, p01, p12, short, long_)
    assert closed < ring_energy(np.pi / 3, U, u)

# weak-coupling law for the bond-order difference
weak = 0.3
phi_weak, _ = ring_branch(weak * T0, 0.0)
weak_orders = ring_orders(phi_weak, weak * T0, 0.0)
weak_difference = weak_orders[0] - weak_orders[1]
weak_law = 19 * weak**2 / (432 * np.sqrt(3))
assert abs(weak_difference / weak_law - 1) < 0.01

# ---------- ring: main example ----------
H0 = hamiltonian(6, U0, 0.0)
exact_values, exact_vectors = np.linalg.eigh(H0)
E_exact, ground = exact_values[0], exact_vectors[:, 0]
phi0, E_pp = ring_branch(U0, 0.0)
P_short, P_long = ring_orders(phi0, U0, 0.0)
C_A, c_A = ring_state(phi0, U0, 0.0)
A = pp_vector(C_A, c_A)
B = pp_vector(np.roll(C_A, 1, axis=0), c_A)
assert abs(A @ H0 @ A - E_pp) < 1e-8

# projected coupled-cluster equations hold for the variational PP state
reference = determinant(C_A, [0, 2, 4], [0, 2, 4])
E_projected = (reference @ H0 @ A) / (reference @ A)
assert abs(E_projected - E_pp) < 1e-5
for excited in ([1, 2, 4], [0, 3, 4], [0, 2, 5]):
    bra = determinant(C_A, excited, excited)
    assert abs(bra @ H0 @ A - E_pp * (bra @ A)) < 1e-5

# spin correlations: alternating in this Kekule family of PP states even at equal bond orders
equal = pp_vector(*ring_state(np.pi / 3, U0, 0.0))
equal_orders = ring_orders(np.pi / 3, U0, 0.0)
corr = {name: (spin_correlation(v, 0, 1), spin_correlation(v, 1, 2))
        for name, v in (("PP", A), ("PP equal P", equal), ("exact", ground))}
assert abs(equal_orders[0] - equal_orders[1]) < 1e-12
assert corr["PP equal P"][0] < corr["PP equal P"][1] - 0.01
assert corr["PP"][0] < corr["PP"][1] - 0.01
assert abs(corr["exact"][0] - corr["exact"][1]) < 1e-9

# cusp force and its consequence for any stiffness
force = 6 * ALPHA * (P_short - P_long)
step = 1e-4
numeric_force = -(ring_branch(U0, step)[1] - ring_branch(U0, -step)[1]) / (2 * step)
assert abs(numeric_force / force - 1) < 1e-3
u_stiff, _ = ring_equilibrium(U0, 2000.0, 0.02)
assert abs(u_stiff / (force / 12000.0) - 1) < 0.05
u_pp, E_relaxed = ring_equilibrium(U0, K_SIGMA)
P_relaxed = ring_orders(ring_branch(U0, u_pp)[0], U0, u_pp)


# resonance of the two Kekule structures
def two_level(vec_a, vec_b, H):
    basis = np.column_stack([vec_a, vec_b])
    return eigh(basis.T @ H @ basis, basis.T @ basis, eigvals_only=True)[0]


def two_kekule(u):
    C1, c1 = ring_state(ring_branch(U0, u)[0], U0, u)
    C2, c2 = ring_state(ring_branch(U0, -u)[0], U0, -u)
    return two_level(pp_vector(C1, c1), pp_vector(np.roll(C2, 1, axis=0), c2),
                     hamiltonian(6, U0, u))


if A @ B < 0:
    B = -B
overlap = A @ B
coupling = overlap * E_pp - A @ H0 @ B
E_two = two_level(A, B, H0)
assert coupling > 0
assert abs(E_two - (E_pp - coupling / (1 + overlap))) < 1e-7
frozen = curvature(lambda u: two_level(A, B, hamiltonian(6, U0, u)), 0.002)
assert abs(frozen / (-force**2 / coupling) - 1) < 0.01
E_rhf = 2 * np.linalg.eigvalsh(hopping(6, 0.0))[:3].sum() + 1.5 * U0
assert E_exact < E_two < E_pp < E_rhf


def rhf_energy(u):
    return 2 * np.linalg.eigvalsh(hopping(6, u))[:3].sum() + 1.5 * U0


kc_rhf = -curvature(rhf_energy) / 6
kc_two = -curvature(two_kekule) / 6
kc_exact = -curvature(lambda u: exact_energy(6, U0, u)) / 6
assert max(kc_rhf, kc_two, kc_exact) < K_SIGMA
for u in (0.02, 0.04, 0.06):
    assert exact_energy(6, U0, u) + 3 * K_SIGMA * u**2 > E_exact
    assert two_kekule(u) + 3 * K_SIGMA * u**2 > E_two

# ---------- three-site chain ----------
threshold = np.sqrt(32 / 7)
allyl_numeric = {}
for ratio in (2.0, 2.3, 4.0):
    U = ratio * T0
    numeric, p01, p12 = optimize_pp(3, U, 0.0, [random_orthogonal(3) for _ in range(8)])
    chi, closed = allyl_branch(U, 0.0)
    tau, _, root = allyl_parts(chi, U, 0.0)
    difference = 2 * tau / root * (np.cos(chi) - np.sin(chi))
    allyl_numeric[ratio] = abs(p01 - p12)
    assert abs(numeric - closed) < 1e-5, (ratio, numeric, closed)
    assert abs(abs(p01 - p12) - difference) < 5e-3, (ratio, p01, p12, difference)
assert allyl_numeric[2.0] < 0.01 and allyl_numeric[2.3] > 0.1
chi0, E_allyl = allyl_branch(U0, 0.0)
tau, _, root = allyl_parts(chi0, U0, 0.0)
allyl_orders = 2 * tau / root * np.array([np.cos(chi0), np.sin(chi0)])
allyl_force = 2 * ALPHA * (allyl_orders[0] - allyl_orders[1])
assert abs(-(allyl_branch(U0, step)[1] - allyl_branch(U0, -step)[1]) / (2 * step)
           / allyl_force - 1) < 1e-3
u_allyl, _ = bounded_min(lambda u: allyl_branch(U0, u)[1] + K_SIGMA * u**2, 0.0, 0.3, 1e-8)
E_allyl_exact = exact_energy(3, U0, 0.0)
kc_allyl = -curvature(lambda u: exact_energy(3, U0, u)) / 2
assert E_allyl_exact < E_allyl and kc_allyl < K_SIGMA
for u in (0.02, 0.05, 0.1):
    assert exact_energy(3, U0, u) + K_SIGMA * u**2 > E_allyl_exact

# ---------- output ----------
print(f"t = {T0} eV, U = {U0} eV, alpha = {ALPHA} eV/A, k = {K_SIGMA} eV/A^2")
print(f"largest |closed - optimized| ring energy: {max_deviation:.1e} eV")
print("SIX-SITE RING, equal bonds (u = 0)")
print(f"mean-field energy          {E_rhf:.4f} eV")
print(f"PP energy, equal orders    {ring_energy(np.pi / 3, U0, 0.0):.4f} eV")
print(f"PP energy, optimized       {E_pp:.4f} eV")
print(f"two-Kekule energy          {E_two:.4f} eV")
print(f"exact model energy         {E_exact:.4f} eV")
print(f"projected CC energy of PP  {E_projected:.4f} eV")
print(f"optimal phi                {np.degrees(phi0):.2f} degrees")
print(f"PP bond orders             {P_short:.4f} and {P_long:.4f}")
for name, (first, second) in corr.items():
    print(f"<SzSz> {name:11s} bond 01: {first:.4f}, bond 12: {second:.4f}")
print(f"PP cusp force F            {force:.3f} eV/A")
print(f"overlap S of A and B       {overlap:.4f}")
print(f"coupling w                 {coupling:.4f} eV")
print(f"frozen curvature -F^2/w    {-force**2 / coupling:.2f} eV/A^2")
print(f"same, finite difference    {frozen:.2f} eV/A^2")
print("RING WITH SIGMA FRAME")
print(f"PP equilibrium u           {u_pp:.4f} A")
print(f"PP bond-length difference  {2 * u_pp:.4f} A")
print(f"PP energy gain             {E_pp - E_relaxed:.4f} eV")
print(f"PP bond orders there       {P_relaxed[0]:.4f} and {P_relaxed[1]:.4f}")
print(f"PP u at k = 2000 eV/A^2    {u_stiff:.6f} A")
print(f"F/(6k) at k = 2000 eV/A^2  {force / 12000.0:.6f} A")
print(f"critical k, mean field     {kc_rhf:.2f} eV/A^2")
print(f"critical k, two Kekule     {kc_two:.2f} eV/A^2")
print(f"critical k, exact model    {kc_exact:.2f} eV/A^2")
print("SCAN: U/t, PP order difference, PP u (A), exact critical k (eV/A^2)")
for ratio in (1.0, 2.0, 4.0, 8.0):
    U = ratio * T0
    orders = ring_orders(ring_branch(U, 0.0)[0], U, 0.0)
    kc = -curvature(lambda u: exact_energy(6, U, u)) / 6
    print(f"{ratio:.0f}  {orders[0] - orders[1]:.4f}  {ring_equilibrium(U, K_SIGMA)[0]:.4f}  {kc:.2f}")
print(f"U/t = {weak}: order difference {weak_difference:.6f}, weak law {weak_law:.6f}")
print("THREE-SITE CHAIN")
print(f"PP threshold U/t           {threshold:.4f}")
for ratio, value in allyl_numeric.items():
    print(f"optimized PP order difference at U/t = {ratio}: {value:.4f}")
print(f"PP energy, u = 0           {E_allyl:.4f} eV")
print(f"exact model energy, u = 0  {E_allyl_exact:.4f} eV")
print(f"PP bond orders, u = 0      {allyl_orders[0]:.4f} and {allyl_orders[1]:.4f}")
print(f"PP cusp force              {allyl_force:.3f} eV/A")
print(f"PP equilibrium u           {u_allyl:.4f} A")
print(f"PP bond-length difference  {2 * u_allyl:.4f} A")
print(f"critical k, exact model    {kc_allyl:.2f} eV/A^2")
print("every check passed")
```

Output:

```
t = 2.5 eV, U = 10.0 eV, alpha = 4.0 eV/A, k = 40.0 eV/A^2
largest |closed - optimized| ring energy: 9.5e-13 eV
SIX-SITE RING, equal bonds (u = 0)
mean-field energy          -5.0000 eV
PP energy, equal orders    -7.6146 eV
PP energy, optimized       -8.2333 eV
two-Kekule energy          -8.7766 eV
exact model energy         -9.1718 eV
projected CC energy of PP  -8.2333 eV
optimal phi                37.90 degrees
PP bond orders             0.7126 and 0.3524
<SzSz> PP          bond 01: -0.1578, bond 12: -0.0242
<SzSz> PP equal P  bond 01: -0.1034, bond 12: -0.0595
<SzSz> exact       bond 01: -0.1089, bond 12: -0.1089
PP cusp force F            8.646 eV/A
overlap S of A and B       0.6488
coupling w                 0.8958 eV
frozen curvature -F^2/w    -83.44 eV/A^2
same, finite difference    -83.44 eV/A^2
RING WITH SIGMA FRAME
PP equilibrium u           0.0433 A
PP bond-length difference  0.0867 A
PP energy gain             0.1887 eV
PP bond orders there       0.7347 and 0.3013
PP u at k = 2000 eV/A^2    0.000723 A
F/(6k) at k = 2000 eV/A^2  0.000720 A
critical k, mean field     12.80 eV/A^2
critical k, two Kekule     22.93 eV/A^2
critical k, exact model    17.42 eV/A^2
SCAN: U/t, PP order difference, PP u (A), exact critical k (eV/A^2)
1  0.0255  0.0038  13.24
2  0.1027  0.0149  14.47
4  0.3602  0.0433  17.42
8  0.4212  0.0441  15.81
U/t = 0.3: order difference 0.002286, weak law 0.002285
THREE-SITE CHAIN
PP threshold U/t           2.1381
optimized PP order difference at U/t = 2.0: 0.0000
optimized PP order difference at U/t = 2.3: 0.2850
optimized PP order difference at U/t = 4.0: 0.6005
PP energy, u = 0           -2.4184 eV
exact model energy, u = 0  -3.0902 eV
PP bond orders, u = 0      0.7604 and 0.1598
PP cusp force              4.804 eV/A
PP equilibrium u           0.0633 A
PP bond-length difference  0.1266 A
critical k, exact model    15.18 eV/A^2
every check passed
```
